# How Read Voltage Divides Along Sneak Paths in a Floating Crossbar: verification in Python

```python
"""
Voltage division among sneak-path cells of a crossbar with floating lines.

Result under test: for cells I = k sgn(U)|U|^alpha, m unselected word lines
and n unselected bit lines, the read voltage V divides as
    V_A : V_B : V_C = m^(1/alpha) : 1 : n^(1/alpha),  V_A + V_B + V_C = V.
A: selected word line, unselected bit lines (n cells)
B: both lines unselected (m*n cells, reverse biased)
C: unselected word lines, selected bit line (m cells)
With perfect wires, a square array tends to V_A = V_C = V/2, V_B = 0 when
n^(1/alpha) >> 1. Wire resistance can reverse this trend in large arrays.
Units inside the program: volt, microampere, ohm unless a name says otherwise.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(7)
V_READ = 1.0


def solve_network(links, forward, reverse, power, fixed, start):
    """Node potentials from Kirchhoff's current law, by damped Newton steps."""
    tail, head = links
    edges, nodes = len(tail), len(start)
    index = np.arange(edges)
    incidence = csr_matrix(
        (np.r_[np.ones(edges), -np.ones(edges)],
         (np.r_[index, index], np.r_[tail, head])), shape=(edges, nodes))
    potential = np.array(start, dtype=float)
    for node, value in fixed.items():
        potential[node] = value
    free = np.setdiff1d(np.arange(nodes), list(fixed))
    free_part = incidence[:, free]

    def cocontent(v):
        drop = incidence @ v
        factor = np.where(drop >= 0, forward, reverse)
        return np.sum(factor * np.abs(drop)**(power + 1) / (power + 1))

    for _ in range(300):
        drop = incidence @ potential
        factor = np.where(drop >= 0, forward, reverse)
        current = factor * np.sign(drop) * np.abs(drop)**power
        slope = factor * power * np.abs(drop)**(power - 1)
        hessian = (free_part.T @ diags(slope) @ free_part).tocsc()
        step = np.zeros(nodes)
        step[free] = spsolve(hessian, -(free_part.T @ current))
        old, scale = cocontent(potential), 1.0
        while (cocontent(potential + scale * step) > old * (1 + 1e-12)
               and scale > 1e-12):
            scale /= 2
        potential = potential + scale * step
        if np.max(np.abs(step)) < 1e-8:
            return potential
    raise AssertionError("network solver did not converge")


def crossbar(rows, cols, power, forward, reverse_factor=1.0, wire_ohm=0.0):
    """Voltage and current of every cell; the last row and column are selected.

    With wire resistance, the selected cell is farthest from both contacts.
    """
    forward = np.broadcast_to(forward, (rows, cols)).ravel().astype(float)
    reverse = forward * reverse_factor
    count = rows * cols
    cell = np.arange(count)
    row, col = np.divmod(cell, cols)
    exponent = np.full(count, float(power))
    v = solve_network((row, rows + col), forward, reverse, exponent,
                      {rows - 1: V_READ, rows + cols - 1: 0.0},
                      rng.random(rows + cols))
    drop = v[row] - v[rows + col]
    if wire_ohm > 0:
        grid = cell.reshape(rows, cols)
        tail = np.r_[cell, grid[:, :-1].ravel(), count + grid[:-1].ravel()]
        head = np.r_[cell + count, grid[:, 1:].ravel(),
                     count + grid[1:].ravel()]
        metal = np.full(len(tail) - count, 1e6 / wire_ohm)
        w = solve_network((tail, head), np.r_[forward, metal],
                          np.r_[reverse, metal],
                          np.r_[exponent, np.ones(len(metal))],
                          {int(grid[-1, 0]): V_READ, count + cols - 1: 0.0},
                          np.r_[v[row], v[rows + col]])
        drop = w[:count] - w[count:]
    factor = np.where(drop >= 0, forward, reverse)
    current = factor * np.sign(drop) * np.abs(drop)**power
    return drop.reshape(rows, cols), current.reshape(rows, cols)


def groups(drop):
    return drop[-1, :-1], -drop[:-1, :-1], drop[:-1, -1]


def division(m, n, alpha):
    """Derived formula: V_A, V_B, V_C and sneak current over cell current."""
    a, c = m**(1 / alpha), n**(1 / alpha)
    total = 1 + a + c
    return (V_READ * a / total, V_READ / total, V_READ * c / total,
            m * n / total**alpha)


def square_balance(law, n):
    """V_A of a square array by root finding on the current balance."""
    return brentq(lambda u: law(u) - n * law(V_READ - 2 * u), 0, V_READ / 2)


# Full Kirchhoff solutions against the formula, every cell compared.
worst = 0.0
for rows, cols, alpha, k in [(5, 9, 1, 3.0), (7, 4, 2.5, 0.2),
                             (12, 12, 4, 10.0), (6, 20, 7, 1.0)]:
    drop, current = crossbar(rows, cols, alpha, k)
    expected = division(rows - 1, cols - 1, alpha)
    for found, value in zip(groups(drop), expected[:3]):
        worst = max(worst, np.max(np.abs(found - value)))
    ratio = current[-1, :-1].sum() / current[-1, -1]
    assert abs(ratio / expected[3] - 1) < 1e-6
assert worst < 1e-7

# Large-array limits, including unequal sides; steep-cell limit V/3 at fixed n.
n_huge = 1e12
shortfall = 0.5 - square_balance(lambda u: u**4, n_huge)
assert abs(shortfall * 4 * n_huge**0.25 - 1) < 1e-3
assert abs(division(n_huge, n_huge, 4)[3] / (n_huge / 2**4) - 1) < 3e-3
steep = square_balance(lambda u: u**200, 63)
assert abs(steep - 1 / 3) < 3e-3
m_long, n_long = 4e6, 1e6
chain = solve_network((np.array([0, 1, 2]), np.array([1, 2, 3])),
                      np.array([1, m_long, m_long / n_long]),
                      np.array([1, m_long, m_long / n_long]),
                      np.full(3, 2.0), {0: V_READ, 3: 0.0}, rng.random(4))
aspect_root = (m_long / n_long)**0.5
aspect_limit = aspect_root / (1 + aspect_root)
assert abs(chain[0] - chain[1] - aspect_limit) < 5e-4

# Number of unselected lines that brings V_A within delta*V of V/2.
delta = 0.05
needed = {}
for alpha in (2, 4, 10):
    needed[alpha] = ((1 - 2 * delta) / (4 * delta))**alpha
    reached = square_balance(lambda u: u**alpha, needed[alpha])
    assert abs(reached - (0.5 - delta)) < 1e-8

# Worked example: rough values for an oxide cell with a nonlinear selector.
LINES, ALPHA, I_FULL, CONTRAST = 64, 4, 10.0, 10.0
n = LINES - 1
VA, VB, VC, sneak_ratio = division(n, n, ALPHA)
drop, current = crossbar(LINES, LINES, ALPHA, I_FULL)
for found, value in zip(groups(drop), (VA, VB, VC)):
    assert np.max(np.abs(found - value)) < 1e-7
sneak = current[-1, :-1].sum()
assert abs(sneak / (I_FULL * sneak_ratio) - 1) < 1e-6
one_off = np.full((LINES, LINES), I_FULL)
one_off[-1, -1] /= CONTRAST
current_off = crossbar(LINES, LINES, ALPHA, one_off)[1]
assert abs(current_off[-1, :-1].sum() / sneak - 1) < 1e-6
total_on = current[-1].sum()
total_off = current_off[-1].sum()

print("EXAMPLE: square array, all cells low-resistive")
print(f"lines per side = {LINES}, n = {n}, alpha = {ALPHA}")
print(f"read voltage = {V_READ:.2f} V, cell current = {I_FULL:.1f} uA")
print(f"n^(1/alpha) = {n**(1 / ALPHA):.4f}")
print(f"V_A = V_C = {VA:.4f} V, V_B = {VB:.4f} V")
print(f"shortfall from V/2 = {0.5 * V_READ - VA:.4f} V")
print(f"current per cell: A {I_FULL * VA**ALPHA:.4f} uA,"
      f" B {1e3 * I_FULL * VB**ALPHA:.3f} nA")
print(f"sneak current = {sneak:.2f} uA, over cell = {sneak_ratio:.3f}")
print(f"large-array estimate n/2^alpha = {n / 2**ALPHA:.3f}")
print(f"selected cell contrast = {CONTRAST:.0f}")
print(f"total current: on {total_on:.2f} uA, off {total_off:.2f} uA")
print(f"on/off ratio of total current = {total_on / total_off:.3f}")
print(f"largest voltage error of formula, small arrays = {worst:.1e} V")

print("TABLE: V_A/V and V_B/V, square arrays, perfect wires")
for alpha in (1, 2, 4, 10):
    for lines in (16, 64, 1024, 2**20):
        va, vb, _, _ = division(lines - 1, lines - 1, alpha)
        root = square_balance(lambda u: u**alpha, lines - 1)
        assert abs(root - va) < 1e-8
        print(f"alpha {alpha:2d}, lines {lines:7d}: {va:.4f}, {vb:.6f}")
for alpha, value in needed.items():
    print(f"n for V_A = {0.5 - delta:.2f} V, alpha {alpha}: {value:.4g}")
print(f"V_A/V limit for m/n = {m_long / n_long:.0f}, alpha 2:"
      f" {aspect_limit:.4f}")
print(f"V_A/V for alpha 200, n = 63: {steep:.4f}")

print("NEGLECTED EFFECTS, same example")
# Sinh law with the same currents at V and V/2 as the power law.
V_SCALE = 0.5 * V_READ / np.arccosh(2**ALPHA / 2)


def sinh_law(u):
    return I_FULL * np.sinh(u / V_SCALE) / np.sinh(V_READ / V_SCALE)


assert abs(sinh_law(V_READ) / sinh_law(V_READ / 2) - 2**ALPHA) < 1e-9
va_sinh = square_balance(sinh_law, n)
vb_sinh = V_READ - 2 * va_sinh
assert va_sinh > VA
print(f"sinh law: voltage scale {V_SCALE:.4f} V")
print(f"sinh law: V_A = {va_sinh:.4f} V, V_B = {vb_sinh:.4f} V")
print(f"sinh law: sneak current = {n * sinh_law(va_sinh):.2f} uA")

# One random data pattern: about half of the cells conduct less by the contrast.
# Its sneak current is unusually high; typical patterns give about 10 uA.
data = np.where(rng.random((LINES, LINES)) < 0.5, I_FULL, I_FULL / CONTRAST)
drop_data, current_data = crossbar(LINES, LINES, ALPHA, data)
stress = np.r_[groups(drop_data)[0], groups(drop_data)[2]]
assert stress.max() > VA
print(f"random data: A and C cells {stress.min():.3f} to"
      f" {stress.max():.3f} V, mean {stress.mean():.3f} V")
print(f"random data: sneak current = {current_data[-1, :-1].sum():.2f} uA")

# Wire resistance; the loss must scale with resistance when it is small.
WIRE = 5.0
drop_wire = crossbar(LINES, LINES, ALPHA, I_FULL, wire_ohm=WIRE)[0]
drop_thin = crossbar(LINES, LINES, ALPHA, I_FULL, wire_ohm=WIRE / 10)[0]
loss, loss_small = V_READ - drop_wire[-1, -1], V_READ - drop_thin[-1, -1]
assert abs(loss / (10 * loss_small) - 1) < 0.15
print(f"wires {WIRE:.0f} ohm per cell: selected cell loses"
      f" {1e3 * loss:.2f} mV")
print(f"wires: mean V_A = {groups(drop_wire)[0].mean():.4f} V,"
      f" mean V_C = {groups(drop_wire)[2].mean():.4f} V")

# Rectifying cells: reverse conduction is rho times forward conduction.
for rho in (1e-1, 1e-4):
    drop_diode = crossbar(LINES, LINES, ALPHA, I_FULL, rho)[0]
    va = V_READ / (2 + (rho * n)**(-1 / ALPHA))
    vb = V_READ - 2 * va
    for found, value in zip(groups(drop_diode), (va, vb, va)):
        assert np.max(np.abs(found - value)) < 1e-7
    print(f"reverse factor {rho:.0e}: V_A = {va:.4f} V, V_B = {vb:.4f} V")

ALPHA_HOT = 3.5
print(f"all cells hot, alpha assumed {ALPHA_HOT}:"
      f" V_A = {division(n, n, ALPHA_HOT)[0]:.4f} V")

OXIDE_NM, BREAKDOWN, SIDE_NM, EPS_R = 10.0, 4.0, 20.0, 25.0
field = V_READ / (OXIDE_NM * 1e-7) / 1e6
print(f"oxide {OXIDE_NM:.0f} nm: field selected {field:.2f},"
      f" A {field * VA:.2f}, rough breakdown {BREAKDOWN:.0f} MV/cm")
R_THERMAL = 1e6
heat_full = R_THERMAL * I_FULL * 1e-6 * V_READ
heat_half = R_THERMAL * I_FULL * 1e-6 * VA**(ALPHA + 1)
print(f"heating at {R_THERMAL:.0e} K/W: selected {heat_full:.1f} K,"
      f" A {heat_half:.2f} K")
STRAY_FF_PER_UM = 0.2
c_cell = EPS_R * epsilon_0 * (SIDE_NM * 1e-9)**2 / (OXIDE_NM * 1e-9)
c_stray = STRAY_FF_PER_UM * 1e-15 * 2 * SIDE_NM * 1e-3
c_line = LINES * (c_cell + c_stray)
settle = c_line * VA / (I_FULL * 1e-6 * VA**ALPHA)
print(f"cell side {SIDE_NM:.0f} nm, pitch {2 * SIDE_NM:.0f} nm,"
      f" eps_r {EPS_R:.0f}, stray {STRAY_FF_PER_UM} fF/um")
print(f"line capacitance {c_line * 1e15:.2f} fF,"
      f" charging time about {settle * 1e9:.1f} ns")
print("PASS")
```

It prints:

```
EXAMPLE: square array, all cells low-resistive
lines per side = 64, n = 63, alpha = 4
read voltage = 1.00 V, cell current = 10.0 uA
n^(1/alpha) = 2.8173
V_A = V_C = 0.4246 V, V_B = 0.1507 V
shortfall from V/2 = 0.0754 V
current per cell: A 0.3251 uA, B 5.161 nA
sneak current = 20.48 uA, over cell = 2.048
large-array estimate n/2^alpha = 3.938
selected cell contrast = 10
total current: on 30.48 uA, off 21.48 uA
on/off ratio of total current = 1.419
largest voltage error of formula, small arrays = 1.1e-16 V
TABLE: V_A/V and V_B/V, square arrays, perfect wires
alpha  1, lines      16: 0.4839, 0.032258
alpha  1, lines      64: 0.4961, 0.007874
alpha  1, lines    1024: 0.4998, 0.000489
alpha  1, lines 1048576: 0.5000, 0.000000
alpha  2, lines      16: 0.4428, 0.114338
alpha  2, lines      64: 0.4704, 0.059261
alpha  2, lines    1024: 0.4923, 0.015392
alpha  2, lines 1048576: 0.4998, 0.000488
alpha  4, lines      16: 0.3987, 0.202594
alpha  4, lines      64: 0.4246, 0.150724
alpha  4, lines    1024: 0.4594, 0.081229
alpha  4, lines 1048576: 0.4923, 0.015385
alpha 10, lines      16: 0.3620, 0.276088
alpha 10, lines      64: 0.3758, 0.248345
alpha 10, lines    1024: 0.4000, 0.200016
alpha 10, lines 1048576: 0.4444, 0.111111
n for V_A = 0.45 V, alpha 2: 20.25
n for V_A = 0.45 V, alpha 4: 410.1
n for V_A = 0.45 V, alpha 10: 3.405e+06
V_A/V limit for m/n = 4, alpha 2: 0.6667
V_A/V for alpha 200, n = 63: 0.3356
NEGLECTED EFFECTS, same example
sinh law: voltage scale 0.1806 V
sinh law: V_A = 0.4893 V, V_B = 0.0214 V
sinh law: sneak current = 37.09 uA
random data: A and C cells 0.398 to 0.477 V, mean 0.432 V
random data: sneak current = 11.96 uA
wires 5 ohm per cell: selected cell loses 12.13 mV
wires: mean V_A = 0.4216 V, mean V_C = 0.4216 V
reverse factor 1e-01: V_A = 0.3801 V, V_B = 0.2399 V
reverse factor 1e-04: V_A = 0.1802 V, V_B = 0.6396 V
all cells hot, alpha assumed 3.5: V_A = 0.4336 V
oxide 10 nm: field selected 1.00, A 0.42, rough breakdown 4 MV/cm
heating at 1e+06 K/W: selected 10.0 K, A 0.14 K
cell side 20 nm, pitch 40 nm, eps_r 25, stray 0.2 fF/um
line capacitance 1.08 fF, charging time about 1.4 ns
PASS
```
